# Why fourth-order superexchange overestimates the exact splitting in a Cu–O–Cu unit

Put two holes on a Cu–O–Cu unit with hopping $t = 1.3$ eV, charge-transfer energy $\Delta = 3.6$ eV, and on-site repulsions $U_d = 10$ eV and $U_p = 4$ eV. Exact diagonalization places the lowest triplet $0.151$ eV (1755 K) above the lowest singlet. The fourth-order superexchange formula gives $0.246$ eV (2850 K) for the same Hamiltonian, 62% too high relative to the exact splitting. Yet $t^2/\Delta^2$, the apparent expansion parameter, is only $0.13$.

## The belief and its appeal

The belief is that in a cuprate the holes sit mostly on copper, that the d–p hopping is a modest perturbation, and that the leading term in it,

$$J_4=\frac{4t^4}{(\Delta+V)^2}\left(\frac1{U_d}+\frac{2}{2\Delta+U_p}\right),$$

is therefore a quantitative value of the exchange constant. The formula is the correct leading term and has the correct antiferromagnetic sign. Each further order adds a hop out and a hop back, so a relative correction of about $t^2/\Delta^2=0.13$ seems natural. With a Cu–O repulsion $V=1$ eV it gives $0.150$ eV, close to the measured size in cuprates, roughly $0.13$ eV. The flaw is the assumption that the coefficient in front of $t^2/\Delta^2$ is of order one.

## The model

Energies are in eV. In the hole picture, with Cu orbitals $d_1,d_2$ at energy zero and the bridging O orbital $p$ at $\Delta$,

$$H=\Delta n_p+t\sum_{i\sigma}\left(d^\dagger_{i\sigma}p_\sigma+\text{h.c.}\right)+U_d\sum_i n_{i\uparrow}n_{i\downarrow}+U_p\,n_{p\uparrow}n_{p\downarrow}+V\sum_i n_i n_p .$$

The real orbital phases give the two bonds opposite signs. The chain has no closed loop, so $d_2\to-d_2$ makes them equal without changing the spectrum. The values of $t$ and $\Delta$ are ones in use for cuprates, and $U_d$, $U_p$ and $V=0$ or $1$ eV are round values of the customary size. They are inputs, not results. Since $\mathbf S_1\cdot\mathbf S_2$ is $\tfrac14$ in the triplet and $-\tfrac34$ in the singlet, $H_{\rm eff}=J\,\mathbf S_1\cdot\mathbf S_2$ means $J=E_T-E_S$. Write $x=t^2$, $D=\Delta+V$ for the energy of one hole on O beside one on Cu, and $W=2\Delta+U_p$ for the energy of both holes on O.

The triplet has antisymmetric orbital states $[ab]=(|a,b\rangle-|b,a\rangle)/\sqrt2$, with $[aa]=0$. The hopping $H_t$ moves one hole at a time, $d_i\to p$ and $p\to d_1+d_2$, each with amplitude $t$. Thus $H_t[d_1p]=t[d_1d_2]$ and $H_t[d_2p]=t[d_2d_1]=-t[d_1d_2]$. The sum of these two states decouples and stays at $D>0$, while $([d_1p]-[d_2p])/\sqrt2$ couples to $[d_1d_2]$ with $\sqrt2\,t$. The $2\times2$ determinant gives

$$E_T(D-E_T)=-2x,\qquad E_T=\tfrac12D-\tfrac12\sqrt{D^2+8x}.$$

The singlet has symmetric states $\{ab\}=(|a,b\rangle+|b,a\rangle)/\sqrt2$ and $\{aa\}=|a,a\rangle$. Moving either hole in $\{d_1p\}$ gives

$$H_t\{d_1p\}=\frac{t}{\sqrt2}\Big(2|p,p\rangle+2|d_1,d_1\rangle+|d_1,d_2\rangle+|d_2,d_1\rangle\Big)=t\Big(\sqrt2\{pp\}+\sqrt2\{d_1d_1\}+\{d_1d_2\}\Big),$$

and likewise with $1\leftrightarrow2$. For the mirror-even state $|c\rangle=(\{d_1p\}+\{d_2p\})/\sqrt2$ the two results add:

$$H_t|c\rangle=\sqrt2\,t\,\{d_1d_2\}+\sqrt2\,t\,\frac{\{d_1d_1\}+\{d_2d_2\}}{\sqrt2}+2t\,\{pp\}.$$

The three states on the right have energies $\epsilon_k=0$, $U_d$, $W$ and couple only to $|c\rangle$, with squared strengths $v_k^2=2x$, $2x$, $4x$. Their rows of the eigenvalue equation give amplitudes $a_k=-v_k a_c/(\epsilon_k-E)$, and the row of $|c\rangle$ becomes $D-E-\sum_k v_k^2/(\epsilon_k-E)=0$. Separating the term $\epsilon_k=0$ and multiplying by $E$,

$$E\,\big(D-E-\Sigma(E)\big)=-2x,\qquad \Sigma(E)=\frac{2x}{U_d-E}+\frac{4x}{W-E}.$$

For $E<0$ the function $g(E)=D-E+2x/E-\Sigma(E)$ has $g'=-1-2x/E^2-\Sigma'<0$, and it runs from $+\infty$ at $E\to-\infty$ to $-\infty$ at $E\to0^-$. There is exactly one negative root, $E_S$. The mirror-odd singlets form a $2\times2$ matrix with diagonal $D,U_d$ and coupling $\sqrt2\,t$. This equals the even matrix restricted to $|c\rangle$ and the doubly occupied Cu state, so by the variational principle its lower level cannot lie below $E_S$.

The singlet equation differs from the triplet equation only by $\Sigma$, which comes from the doubly occupied states that the Pauli principle denies the triplet.

## The exact splitting

Subtract the singlet equation at $E_S$ from the triplet equation:

$$D(E_T-E_S)-(E_T^2-E_S^2)+E_S\Sigma(E_S)=0\quad\Rightarrow\quad J\,(D-E_T-E_S)=-E_S\,\Sigma(E_S).$$

The singlet equation also gives $-E_S=2x/(D-E_S-\Sigma)$, whose denominator is positive because $E_S<0$. Hence, exactly in this model,

$$J=\frac{2x\,\Sigma(E_S)}{(D-E_T-E_S)\,(D-E_S-\Sigma(E_S))}>0 .$$

As $x\to0$, the quantities $E_T$, $E_S$ and $\Sigma$ are all of order $x$. The leading term replaces both denominators by $D$ and $\Sigma(E_S)$ by $\Sigma(0)=2x(1/U_d+2/W)$, which is $J_4=2x\Sigma(0)/D^2$, the formula above. Dividing,

$$\frac{J}{J_4}=f_1f_2f_3,\qquad f_1=\frac{\Sigma(E_S)}{\Sigma(0)},\quad f_2=\frac{D}{D-E_T-E_S},\quad f_3=\frac{D}{D-E_S-\Sigma(E_S)} .$$

At $V=0$, with $x=1.69$ eV$^2$ and $W=11.2$ eV, one has $\Sigma(0)=3.38/10+6.76/11.2=0.9416$ eV and $J_4=3.38\times0.9416/3.6^2=0.2456$ eV. The exact levels are $E_T=(3.6-5.1459)/2=-0.7729$ eV and $E_S=-0.9242$ eV, with $\Sigma(E_S)=0.8670$ eV. Then $f_1=0.8670/0.9416=0.921$, $f_2=3.6/(3.6+0.7729+0.9242)=0.680$ and $f_3=3.6/(3.6+0.9242-0.8670)=0.984$. The product is $0.616$, and $0.616\times0.2456=0.151$ eV.

Most of the error is in $f_2$. Because $E_S=E_T-J$, its denominator is $D-2E_T+J=\sqrt{D^2+8x}+J$, here $5.146+0.151=5.297$ eV. The root is the bonding–antibonding gap of the triplet block. Fourth order uses the bare $3.6$ eV where hybridization has already opened the gap to $5.15$ eV. The quantity that must be small is

$$y=\frac{8t^2}{D^2},$$

and at $V=0$ it is $1.043$. The 8 has a traceable origin: a factor 2 because two Cu orbitals share the O, and a factor 4 from the discriminant of a two-level problem.

The limit $U_d,W\to\infty$ isolates this effect. There $\Sigma\to0$, $E_S\to E_T$ and $f_1\to1$. With $D-2E_T=D\sqrt{1+y}$ and $D-E_T=\tfrac12D(1+\sqrt{1+y})$,

$$\frac{J}{J_4}\to\frac{2}{\sqrt{1+y}\,\big(1+\sqrt{1+y}\big)} ,$$

a function of $t/D$ alone. Diagonalization with $U_d=U_p=10^5$ eV gives $0.576$, matching this limit, and the ratio is unchanged when $t$ and $\Delta$ are scaled together. Large repulsions make $J$ small without making $J_4$ accurate.

## The next order

To first order in $x$, both $E_T$ and $E_S$ equal $-2x/D$. Define $s_1=2/U_d+4/W$ and $s_2=2/U_d^2+4/W^2$, so that $\Sigma(0)=xs_1$ and $\Sigma'(0)=xs_2$. Expanding each factor,

$$f_1\approx1-\frac{2x}{D}\frac{s_2}{s_1},\qquad f_2\approx1-\frac{4x}{D^2},\qquad f_3\approx1-\frac{2x}{D^2}+\frac{xs_1}{D},$$

and the first-order parts add:

$$\frac{J_6}{J_4}=-x\left[\frac{6}{D^2}+\frac{2s_2}{Ds_1}-\frac{s_1}{D}\right].$$

The term $6x/D^2=\tfrac34y$ is the large coefficient that the belief overlooks. The sign of the bracket follows from $a=2/U_d$ and $b=4/W$, for which $s_1=a+b$ and $2s_2=a^2+b^2/2$:

$$s_1-\frac{2s_2}{s_1}=\frac{(a+b)^2-a^2-b^2/2}{a+b}=\frac{2ab+b^2/2}{a+b}<2b=\frac8W .$$

The bracket is $D^{-1}[6/D-(s_1-2s_2/s_1)]$, so $W>4D/3$ is sufficient for $J_6<0$. At $V=0$ it holds for any $U_p\ge0$, since $W\ge2\Delta$. This proves overestimation only at small $t$. At finite $t$, $J<J_4$ was tested at 150 random points with $t$ in 0.2–1.6, $\Delta$ in 2–5, $U_d$ in 6–12, $U_p$ in 0–6 and $V$ in 0–1.5 eV, and it is not proved beyond those points.

In the example $J_6/J_4=-0.61$. The partial sums through $t^4,t^6,\dots,t^{12}$ are $0.246$, $0.096$, $0.187$, $0.125$ and $0.172$ eV, swinging about $0.151$ eV. The sixth-order sum is 36% below the exact value. At these $\Delta$, $U_d$, $U_p$ and $V=0$, the formula $J_4$ is 10% above the exact $J$ already at $t=0.53$ eV, or $t/\Delta=0.15$.

## Where the series stops converging

As a function of complex $x$, $E_T$ has a square-root branch point at $x_0=-D^2/8$, so its power series has radius $y=1$ and diverges for $y>1$. The series for $J$ inherits this unless $E_S$ cancels the singularity. Multiplying the singlet equation by $(U_d-E)(W-E)$ gives $P(E)+xN(E)=0$ with

$$P=E(D-E)(U_d-E)(W-E),\qquad N=2(U_d-E)(W-E)-E\,[2(W-E)+4(U_d-E)].$$

By the implicit function theorem a simple root is analytic in $x$. A singularity needs a multiple root, $P'+xN'=0$, which with $x=-P/N$ reads $P'N-PN'=0$. Suppose the series for $J$ converged on a disc larger than $|x_0|$. Then $E_S=E_T-J$ would tend to a root of the quartic as $x\to x_0$ from inside. If that root is simple, $E_S$ is analytic at $x_0$, and so is $E_T=J+E_S$, which is false. At $V=0$, $x_0=-1.62$ eV$^2$, and the nearest $x$ with a multiple root lies $0.98$ eV$^2$ away. The radius in $t$ therefore obeys $t_c\le D/\sqrt8=1.273$ eV, below $t=1.3$ eV, and the series for $J$ diverges.

The bound is attained here because the singlet series has the larger radius. A multiple root limits the series of $E_S$ only if it involves the ground-state branch. The multiple root just mentioned has $|x|\le1.62+0.98=2.60$ eV$^2$, so the smallest $|x|$ alone does not decide the radius, and which branch point limits the singlet ground state was settled numerically from the coefficients. The one at the smallest $|E|$ has $|x|=3.77$ eV$^2$, and the growth of the Rayleigh–Schrödinger coefficients of $E_S$, corrected for the $n^{-3/2}$ law of a square-root singularity, gives $3.76$ eV$^2$. A Domb–Sykes extrapolation of the coefficients of $J$ finds the singularity at $-1.62$ eV$^2$.

The divergence is slow. Late terms come from $\sqrt{1+y}$, whose binomial terms in $y^n$ have successive ratio of magnitude $y(n-\tfrac12)/(n+1)$. This exceeds one when $n>(1+y/2)/(y-1)=1.5216/0.0432\approx35.2$, so the terms shrink up to $n=36$ and grow afterwards. The computed series has its smallest term at $t^{72}$, $0.011$ eV, or 7% of $J$, and the terms at $t^{120}$ and $t^{240}$ are $0.014$ and $0.062$ eV.

Since $1.3$ exceeds $1.273$ only narrowly, whether the series of the three-site unit diverges depends on the parameter set. With $V=1$ eV, $D=4.6$ eV, $y=0.639$ and $t_c=1.626$ eV, and the series converges to the exact $J=0.111$ eV (1285 K). The leading term still fails: $J_4=0.150$ eV (1745 K) is 36% above the exact value. The factors are $0.934$, $0.767$ and $1.028$. The last exceeds one because $\Sigma(E_S)=0.880$ eV is larger than $|E_S|=0.755$ eV. The closeness of this $J_4$ to the measured size does not support the formula, because the Hamiltonian it approximates gives $0.111$ eV.

## Four oxygens per copper

An excess of 36% to 62% is serious but is not a large factor. The three-site unit leaves out three of the four O neighbours of each Cu. Adding them with the same $t$, $\Delta$ and $U_p$, with $V=0$ and no O–O hopping, gives Cu$_2$O$_7$, again free of loops.

The fourth-order $J$ does not change. An outer O connects to one Cu only. In a four-hop path that starts and ends with one hole on each Cu, suppose a hole steps onto an outer O. If the other hole uses two hops to reach the vacated Cu, the one remaining hop leaves both holes on that Cu, which is not an allowed end state. The same happens if a hole first crosses to the other Cu and an outer O is visited afterwards. The allowed paths that visit an outer O therefore consist of two out-and-back excursions, in which no hole changes copper and no orbital is doubly occupied, so singlet and triplet receive the same amount. The renormalization term of fourth order is built from second-order quantities, which are also spin-independent. The recursion on the full cluster confirms $J_4=0.2456$ eV.

The triplet is soluble, because its antisymmetric orbital part never feels an on-site repulsion. The three outer O of each Cu enter through one normalized combination with coupling $\sqrt3\,t$. The odd combination $(d_1-d_2)/\sqrt2$ does not reach the bridge and has squared coupling $3x$. The even one adds $2x$ from the bridge, giving $5x$ to a single O combination at $\Delta$. A level with squared coupling $v^2$ lies at $\tfrac12\Delta-\tfrac12\sqrt{\Delta^2+4v^2}$, and filling the two bonding levels gives

$$E_T=\Delta-\tfrac12\sqrt{\Delta^2+12x}-\tfrac12\sqrt{\Delta^2+20x}=-2.702\ \text{eV}.$$

The nearer branch point is at $x=-\Delta^2/20=-0.648$ eV$^2$. The triplet series thus has radius $\Delta/\sqrt{20}=0.805$ eV, and $20t^2/\Delta^2=2.61$ is far from marginal. This radius is established for the triplet energy only, as the cancellation argument was not carried out for this cluster. Diagonalization gives $E_S=-2.784$ eV and $J=0.082$ eV (956 K). Now $J_4$ is $2.98$ times the exact splitting, and $J_6/J_4=-2.05$, so the sixth-order sum has the wrong sign. No exact factorization was derived for this cluster, and attributing the stronger reduction to the wider hybridization gaps is a conjecture by analogy with $f_2$.

Neither cluster gives the exchange constant of the CuO$_2$ plane. Both omit O–O hopping, direct exchange integrals and the sharing of the outer O with further Cu ions, so $0.082$ eV is no prediction for a material. The omitted O–O hopping is not a small correction. A value of the customary size, $0.65$ eV between neighbouring O with the sign that lowers the O combination coupled to Cu, raises the Cu$_2$O$_7$ splitting to about $0.24$ eV at $V=0$, close to $J_4=0.246$ eV, and to about $0.18$ eV at $V=1$ eV, above $J_4=0.150$ eV. The factor $2.98$ belongs to the cluster without O–O hopping, and neither the size nor the sign of $J_4-J$ found here carries over to a cuprate. Each comparison is between a Hamiltonian and its own leading term. The numerical check builds the Hamiltonians in Fock space with alternating bond signs and tests the closed forms, the series coefficients and the radii against diagonalization and an 80-digit perturbation recursion.

## Numbers as computed

```
inputs: t=1.3 Delta=3.6 Ud=10.0 Up=4.0 eV; x=1.6900 eV^2; W=11.20 eV
t/Delta = 0.3611, t^2/Delta^2 = 0.1304
scan: J<J4 at 150 points, t 0.2-1.6, Delta 2-5, Ud 6-12, Up 0-6, V 0-1.5 eV
--- Cu-O-Cu, V=0.0 eV, D=3.60 eV, 8t^2/D^2=1.0432
E_T = -0.77294 eV, E_S = -0.92420 eV
sqrt(D^2+8x) = 5.1459 eV, D-E_T-E_S = 5.2971 eV
Sigma(0) = 0.94157 eV, Sigma(E_S) = 0.86697 eV
J exact = 0.15126 eV = 1755 K
J4 = 0.24556 eV = 2850 K; J4/J = 1.6234
f1, f2, f3 = 0.9208, 0.6796, 0.9844; product = 0.6160
J6 = -0.14938 eV; J6/J4 = -0.6083
partial sums t^4..t^12 (eV): 0.2456 0.0962 0.1869 0.1250 0.1723
J singularity: series x=-1.62000, -D^2/8=-1.62000 eV^2
radius t_c = D/sqrt(8) = 1.2728 eV
singlet radius |x| = 3.773 eV^2 (root test 3.763 eV^2)
nearest singlet branch point to -D^2/8: 0.982 eV^2 away
smallest term: t^72, 0.0109 eV
terms t^120, t^240: 0.0139, 0.0621 eV (diverges)
--- Cu-O-Cu, V=1.0 eV, D=4.60 eV, 8t^2/D^2=0.6389
E_T = -0.64449 eV, E_S = -0.75522 eV
sqrt(D^2+8x) = 5.8890 eV, D-E_T-E_S = 5.9997 eV
Sigma(0) = 0.94157 eV, Sigma(E_S) = 0.87971 eV
J exact = 0.11073 eV = 1285 K
J4 = 0.15040 eV = 1745 K; J4/J = 1.3582
f1, f2, f3 = 0.9343, 0.7667, 1.0278; product = 0.7363
J6 = -0.05158 eV; J6/J4 = -0.3429
partial sums t^4..t^12 (eV): 0.1504 0.0988 0.1150 0.1087 0.1118
J singularity: series x=-2.64500, -D^2/8=-2.64500 eV^2
radius t_c = D/sqrt(8) = 1.6263 eV
singlet radius |x| = 4.952 eV^2 (root test 4.904 eV^2)
nearest singlet branch point to -D^2/8: 0.835 eV^2 away
sum to t^120 = 0.11073 eV (converges)
--- Ud=Up=1e5 eV, V=0: J/J4 = 0.5759, limit formula 0.5759
J4 is 10% high (V=0) at t = 0.5268 eV, t/Delta = 0.1463
--- Cu2O7, V=0
E_T = -2.70177 eV, E_S = -2.78414 eV
J exact = 0.08237 eV = 956 K
J4 = 0.24556 eV; J4/J = 2.9811; J6 = -0.50426 eV; J6/J4 = -2.0535
triplet singularity: series x=-0.64800, -Delta^2/20=-0.64800 eV^2
triplet radius Delta/sqrt(20) = 0.8050 eV; 20t^2/Delta^2 = 2.6080
```
